**Zero-point spread of a Si-H bond length**

The program tests $\sigma=\sqrt{\hbar/(2\mu\omega)}$, where $\sigma$ is the standard deviation of the bond length, $\mu$ the Si-H reduced mass and $\omega$ the angular frequency of the stretch. For 2200 cm$^{-1}$ it prints $\sigma=0.0887$ Å, both from the formula and from diagonalization on a grid. It asserts that the potential energy is half the zero-point energy, and that an explicit Boltzmann sum reproduces the thermal formula at 300 K and 673 K. For a chain of Si and O atoms ending in H, it asserts that the sum over all modes agrees with the diatomic value within 1%, while clamping silicon changes the value by more than 1%. Grid diagonalization of a Morse well is asserted to match the closed formulas for the mean and spread of the length. Three-dimensional Gaussian quadrature is asserted to agree within 1% with the leading-order variance for sideways motion. The output shows that each correction examined changes $\sigma$ by less than 2% at 2200 cm$^{-1}$.

## Verification by program

```python
"""Zero-point spread of a Si-H bond length in a low-k dielectric.
Result under test: sigma = sqrt(hbar / (2 mu omega)), about 0.09 angstrom,
where sigma is the standard deviation of the bond length, mu the Si-H
reduced mass and omega = 2 pi c nu for a stretch of wavenumber nu.
Lengths are in angstrom and energies in cm^-1 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

# Inputs: standard atomic weights and rough typical bond parameters
mass_h, mass_si, mass_o = 1.008, 28.085, 15.999
nu = 2200.0
bond_length = 1.48
nu_bend = 880.0
anharmonicity = 35.0
spring_si_o = 400.0
temperatures = (300.0, 673.0)

amu = const.atomic_mass
angstrom = const.angstrom
wavenumber_joule = const.h * const.c * 100.0
omega_per_wavenumber = 2 * np.pi * const.c * 100.0
kelvin_to_wavenumber = const.k / wavenumber_joule

# Closed formula in SI units
mu = mass_h * mass_si / (mass_h + mass_si)
omega = omega_per_wavenumber * nu
sigma = np.sqrt(const.hbar / (2 * mu * amu * omega)) / angstrom
force_constant = mu * amu * omega**2
amplitude = np.sqrt(2) * sigma

# hbar^2/(2 mu) in cm^-1 angstrom^2
kinetic = const.hbar**2 / (2 * mu * amu) / wavenumber_joule / angstrom**2


def solve_grid(potential, x):
    """Levels and normalized grid vectors from a sinc-function basis."""
    step = x[1] - x[0]
    index = np.arange(len(x))
    diff = np.subtract.outer(index, index)
    safe = np.where(diff == 0, 1, diff)
    sign = 1.0 - 2.0 * (diff % 2)
    matrix = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    return np.linalg.eigh(matrix * kinetic / step**2 + np.diag(potential))


# Harmonic oscillator: diagonalization against the closed formula
x = np.linspace(-1.0, 1.0, 301)
stiffness = force_constant * angstrom**2 / wavenumber_joule
potential = 0.5 * stiffness * x**2
levels, vectors = solve_grid(potential, x)
density = vectors[:, 0]**2
sigma_grid = np.sqrt(density @ x**2 - (density @ x)**2)
potential_share = density @ potential / levels[0]
assert abs(levels[0] / (nu / 2) - 1) < 1e-7
assert abs(sigma_grid / sigma - 1) < 1e-7
assert abs(potential_share - 0.5) < 1e-7
assert abs(0.5 * stiffness * amplitude**2 / levels[0] - 1) < 1e-7
assert round(sigma_grid, 2) == 0.09

# Temperature: explicit Boltzmann sum against the coth formula
sigma_thermal = []
level_variances = (vectors**2).T @ x**2
for temperature in temperatures:
    thermal_energy = kelvin_to_wavenumber * temperature
    weights = np.exp(-(levels - levels[0]) / thermal_energy)
    spread = np.sqrt(weights @ level_variances / weights.sum())
    formula = sigma / np.sqrt(np.tanh(nu / (2 * thermal_energy)))
    assert abs(spread / formula - 1) < 1e-7
    sigma_thermal.append(spread)

# Network: H on a Si-O-Si-O chain whose far end is tied to a wall
chain_masses = np.array([mass_h] + [mass_si, mass_o] * 10) * amu


def chain_modes(spring_si_h):
    """Angular frequencies and mass-weighted modes of the chain."""
    count = len(chain_masses)
    hessian = np.zeros((count, count))
    for i in range(count - 1):
        spring = spring_si_h if i == 0 else spring_si_o
        hessian[i, i] += spring
        hessian[i + 1, i + 1] += spring
        hessian[i, i + 1] -= spring
        hessian[i + 1, i] -= spring
    hessian[-1, -1] += spring_si_o
    root_mass = np.sqrt(chain_masses)
    squares, modes = np.linalg.eigh(hessian / np.outer(root_mass, root_mass))
    return np.sqrt(squares), modes


spring_fit = brentq(lambda k: chain_modes(k)[0][-1] / omega - 1,
                    0.8 * force_constant, 1.2 * force_constant)
frequencies, modes = chain_modes(spring_fit)
stretch = (modes[0] / np.sqrt(chain_masses[0])
           - modes[1] / np.sqrt(chain_masses[1]))
variance_chain = np.sum(const.hbar * stretch**2 / (2 * frequencies))
sigma_chain = np.sqrt(variance_chain) / angstrom
framework_top = frequencies[-2] / omega_per_wavenumber
sigma_clamped = np.sqrt(const.hbar / (2 * mass_h * amu * omega)) / angstrom
assert framework_top < nu
# The tolerance is smaller than the change caused by clamping Si
assert abs(sigma_chain / sigma - 1) < 0.01
assert abs(sigma_clamped / sigma - 1) > 0.01

# Morse oscillator with the same fundamental wavenumber
nu_e = nu + 2 * anharmonicity
well_depth = nu_e**2 / (4 * anharmonicity)
morse_range = np.sqrt(anharmonicity / kinetic)
x_morse = np.linspace(-0.8, 1.4, 331)
morse = well_depth * (1 - np.exp(-morse_range * x_morse))**2
morse_levels, morse_vectors = solve_grid(morse, x_morse)
morse_density = morse_vectors[:, 0]**2
morse_shift = morse_density @ x_morse
sigma_morse = np.sqrt(morse_density @ (x_morse - morse_shift)**2)
shape = nu_e / anharmonicity - 1
sigma_formula = np.sqrt(polygamma(1, shape)) / morse_range
shift_formula = (np.log(shape + 1) - digamma(shape)) / morse_range
assert abs(morse_levels[1] - morse_levels[0] - nu) < 1e-3
assert abs(sigma_morse / sigma_formula - 1) < 1e-6
assert abs(morse_shift / shift_formula - 1) < 1e-6

# Straight-line sideways motion: exact distance by Gaussian quadrature
sigma_bend = np.sqrt(const.hbar / (2 * mass_h * amu
                     * omega_per_wavenumber * nu_bend)) / angstrom
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
along, side_a, side_b = np.meshgrid(nodes, nodes, nodes, indexing="ij")
weight3 = np.einsum("i,j,k->ijk", weights, weights, weights)
distance = np.sqrt((bond_length + sigma * along)**2
                   + sigma_bend**2 * (side_a**2 + side_b**2))
mean_distance = np.sum(weight3 * distance)
variance_distance = np.sum(weight3 * (distance - mean_distance)**2)
sigma_distance = np.sqrt(variance_distance)
narrowing = 2 * sigma_bend**2 / bond_length**2
broadening = sigma_bend**4 / (bond_length * sigma)**2
variance_leading = sigma**2 * (1 - narrowing + broadening)
# The leading formula omits higher powers of sigma_bend/bond_length
assert abs(variance_distance / variance_leading - 1) < 0.01


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def percent(value):
    return 100 * (value / sigma - 1)


show("H atomic mass", mass_h, 3, "u")
show("Si atomic mass", mass_si, 3, "u")
show("Reduced mass", mu, 4, "u")
show("Stretch wavenumber", nu, 0, "cm^-1")
print(f"Angular frequency: {omega:.4e} rad/s")
show("Force constant", force_constant, 1, "N/m")
show("hbar^2/(2 mu)", kinetic, 3, "cm^-1 angstrom^2")
show("Zero-point energy", levels[0], 1, "cm^-1")
show("Zero-point energy", levels[0] * wavenumber_joule / const.e, 4, "eV")
show("Variance, formula", sigma**2, 6, "angstrom^2")
show("RMS fluctuation, formula", sigma, 4, "angstrom")
show("RMS fluctuation, formula", sigma / 10, 5, "nm")
show("RMS fluctuation, grid", sigma_grid, 4, "angstrom")
show("Potential share of zero-point energy", potential_share, 4, "")
show("Classical turning point", amplitude, 4, "angstrom")
show("Bond length, rough input", bond_length, 2, "angstrom")
show("RMS / bond length", 100 * sigma / bond_length, 2, "%")
for edge in (2100.0, 2250.0):
    show(f"RMS at {edge:.0f} cm^-1", np.sqrt(kinetic / edge), 4, "angstrom")
for temperature, spread in zip(temperatures, sigma_thermal):
    show(f"RMS at {temperature:.0f} K", spread, 4, "angstrom")
    show(f"Change at {temperature:.0f} K", percent(spread), 4, "%")
show("O atomic mass in chain", mass_o, 3, "u")
show("Si-O spring in chain, rough input", spring_si_o, 0, "N/m")
show("Fitted Si-H spring in chain", spring_fit, 1, "N/m")
show("Highest framework mode in chain", framework_top, 0, "cm^-1")
show("RMS in chain", sigma_chain, 4, "angstrom")
show("Change in chain", percent(sigma_chain), 3, "%")
show("RMS with Si clamped", sigma_clamped, 4, "angstrom")
show("Change with Si clamped", percent(sigma_clamped), 2, "%")
show("Anharmonicity, rough input", anharmonicity, 0, "cm^-1")
show("Morse harmonic wavenumber", nu_e, 0, "cm^-1")
show("Morse well depth", well_depth * wavenumber_joule / const.e, 2, "eV")
show("Morse range parameter a", morse_range, 3, "1/angstrom")
show("Morse shape parameter s", shape, 2, "")
show("RMS in Morse well", sigma_morse, 4, "angstrom")
show("Change in Morse well", percent(sigma_morse), 2, "%")
show("Morse shift of mean length", morse_shift, 4, "angstrom")
show("Bend wavenumber, rough input", nu_bend, 0, "cm^-1")
show("Sideways RMS per direction", sigma_bend, 4, "angstrom")
show("Sideways narrowing of variance", 100 * narrowing, 2, "%")
show("Sideways broadening of variance", 100 * broadening, 2, "%")
show("RMS distance with sideways motion", sigma_distance, 4, "angstrom")
show("Change with sideways motion", percent(sigma_distance), 2, "%")
print("PASS")
```

Running it gives:

```
H atomic mass: 1.008 u
Si atomic mass: 28.085 u
Reduced mass: 0.9731 u
Stretch wavenumber: 2200 cm^-1
Angular frequency: 4.1440e+14 rad/s
Force constant: 277.5 N/m
hbar^2/(2 mu): 17.324 cm^-1 angstrom^2
Zero-point energy: 1100.0 cm^-1
Zero-point energy: 0.1364 eV
Variance, formula: 0.007875 angstrom^2
RMS fluctuation, formula: 0.0887 angstrom
RMS fluctuation, formula: 0.00887 nm
RMS fluctuation, grid: 0.0887 angstrom
Potential share of zero-point energy: 0.5000
Classical turning point: 0.1255 angstrom
Bond length, rough input: 1.48 angstrom
RMS / bond length: 6.00 %
RMS at 2100 cm^-1: 0.0908 angstrom
RMS at 2250 cm^-1: 0.0877 angstrom
RMS at 300 K: 0.0887 angstrom
Change at 300 K: 0.0026 %
RMS at 673 K: 0.0895 angstrom
Change at 673 K: 0.9107 %
O atomic mass in chain: 15.999 u
Si-O spring in chain, rough input: 400 N/m
Fitted Si-H spring in chain: 276.9 N/m
Highest framework mode in chain: 1151 cm^-1
RMS in chain: 0.0888 angstrom
Change in chain: 0.026 %
RMS with Si clamped: 0.0872 angstrom
Change with Si clamped: -1.75 %
Anharmonicity, rough input: 35 cm^-1
Morse harmonic wavenumber: 2270 cm^-1
Morse well depth: 4.56 eV
Morse range parameter a: 1.421 1/angstrom
Morse shape parameter s: 63.86
RMS in Morse well: 0.0884 angstrom
Change in Morse well: -0.40 %
Morse shift of mean length: 0.0165 angstrom
Bend wavenumber, rough input: 880 cm^-1
Sideways RMS per direction: 0.1379 angstrom
Sideways narrowing of variance: 1.74 %
Sideways broadening of variance: 2.09 %
RMS distance with sideways motion: 0.0889 angstrom
Change with sideways motion: 0.17 %
PASS
```
